Steady dopant level in gas-doped float-zone silicon

A floating zone of molten silicon takes up dopant from a gas, loses part of it by evaporation, and passes the rest to the growing crystal. For an undoped feed rod and a mixed zone, the crystal concentration tends to

Cₛ∞ = F/(v A + e S/k), (1)

and any departure from this level decays exponentially in time at the rate

w = (k v A + e S)/V. (2)

Both statements are derived twice below, first from a balance on the whole zone and then from the fate of single dopant atoms. They are then applied to diborane doping of a model silicon crystal.

Symbols and conventions

C is the number of dopant atoms per unit volume of melt, and Cₛ is the number per unit volume of the crystal being frozen. The crystal grows at speed v relative to the freezing interface and has cross-section A. The quantities v, A and Cₛ refer to the same state of the solid, so v A is the crystal volume formed per unit time and v A Cₛ is the number of dopant atoms frozen in per unit time.

The segregation coefficient k is defined by Cₛ = k C, where C is the concentration in the mixed bulk of the zone. If a boundary layer lies in front of the interface, k is the effective coefficient that includes this layer.

The zone has volume V and a free surface of area S. The evaporation coefficient e has the dimension of a speed and is defined by the loss e S C, in atoms per unit time. The exponential function is written exp, so e is reserved for evaporation. F is the number of dopant atoms absorbed by the melt per unit time, counted before any evaporation.

The following premises hold throughout:

(a) The zone is mixed, so one concentration C describes it at each instant.
(b) V, S, A, v, k, e and F are constant and positive, except that e may be zero.
(c) The feed rod brings silicon but no dopant.
(d) Frozen dopant stays in the crystal, and evaporated dopant does not return to the melt.

Time t = 0 marks the start of growth at constant diameter. The melt concentration at that moment is C₀.

First derivation: balance on the zone

The zone contains V C dopant atoms. During a short time Δt it gains F Δt atoms from the gas and none from the feed. It loses k C v A Δt atoms to the crystal and e S C Δt atoms to the gas. Since V is constant, dividing the balance by Δt and letting Δt tend to zero gives

V dC/dt = F − k v A C − e S C. (3)

With w defined by (2), this becomes

dC/dt + w C = F/V. (4)

Multiplication by exp(w t) turns the left side into the derivative of a product:

d[C exp(w t)]/dt = (F/V) exp(w t). (5)

Integration from 0 to t gives

C(t) exp(w t) − C₀ = [F/(V w)] [exp(w t) − 1]. (6)

Multiplying by exp(−w t) isolates the concentration:

C(t) = C₀ exp(−w t) + [F/(V w)] [1 − exp(−w t)]. (7)

The crystal frozen at time t has Cₛ = k C(t). Since V w = k v A + e S,

Cₛ(t) = k C₀ exp(−w t) + [k F/(k v A + e S)] [1 − exp(−w t)]. (8)

The rate w is positive, so both exponentials vanish as t grows. What remains is k F/(k v A + e S). Dividing numerator and denominator by k gives F/(v A + e S/k), which is (1). Subtracting this limit from (8) gives

Cₛ(t) − Cₛ∞ = (k C₀ − Cₛ∞) exp(−w t). (9)

The departure from the steady level therefore decays at the rate (2), whatever the starting concentration.

Second derivation: the fate of single atoms

This route follows one dopant atom from its entry into the melt until it leaves. It then adds up the atoms that have reached the crystal. No differential equation for the melt concentration is used.

Suppose the zone holds N dopant atoms, so C = N/V. In a short time Δu the mean number frozen in is k (N/V) v A Δu, and the mean number evaporated is e S (N/V) Δu. Mixing gives every atom the same chance of being among them. Division by N gives the probabilities per unit time for one atom:

w_c = k v A/V for capture by the crystal, (10)
w_e = e S/V for evaporation. (11)

Neither depends on N or on the time the atom has already spent in the melt. Their sum is w_c + w_e = (k v A + e S)/V = w.

Divide a time u into n equal steps. To first order in the step length, an atom stays in the melt through one step with probability 1 − w u/n. The probability of staying through all n steps is the product of n such factors. Its limit for n → ∞ is

Q(u) = lim (1 − w u/n)ⁿ = exp(−w u). (12)

An atom is captured by the crystal between ages u′ and u′ + du′ if it has survived to age u′ and is then captured. This has probability w_c exp(−w u′) du′. The probability of capture before age u is therefore

P(u) = ∫₀ᵘ w_c exp(−w u′) du′ = p [1 − exp(−w u)], (13)

with

p = w_c/w = k v A/(k v A + e S) = v A/(v A + e S/k). (14)

For large u the probability P(u) tends to p. Thus p is the fraction of absorbed atoms that end in the crystal, and 1 − p is the fraction that evaporate.

Now count the dopant atoms in all the crystal grown up to time t. The V C₀ atoms present at the start have age t if they are still in the melt, so they contribute V C₀ P(t) on average. The F ds atoms absorbed between s and s + ds contribute F P(t − s) ds. The mean total is

M(t) = V C₀ P(t) + F ∫₀ᵗ P(t − s) ds = V C₀ P(t) + F ∫₀ᵗ P(u) du, (15)

where the last step substitutes u = t − s. In the next interval dt, a crystal volume v A dt forms and receives dM atoms. Its concentration is

Cₛ(t) = (1/(v A)) dM/dt = [V C₀ w_c exp(−w t) + F P(t)]/(v A). (16)

By (10), V w_c/(v A) = k, so the first term equals k C₀ exp(−w t). By (13), the second term equals [p F/(v A)] [1 − exp(−w t)]. Hence

Cₛ(t) = k C₀ exp(−w t) + [p F/(v A)] [1 − exp(−w t)]. (17)

For large t this tends to p F/(v A). Insertion of (14) gives F/(v A + e S/k), which is (1). The decay rate is the total probability per unit time w, which is (2). Equation (17) agrees with (8) at every time, so the two routes give the same transient as well as the same limit.

What each route assumes

Both routes use premises (a) to (d). They use them at different points, and this shows which premise supports which part of the result.

The zone balance needs the total loss to be a function of the current concentration C. It does not ask which atoms leave. The constancy of k and e makes this loss proportional to C, which makes (4) linear and its solution exponential. If the evaporation loss were some other function L(C), the balance would become V dC/dt = F − k v A C − L(C). A steady concentration would then have to satisfy F = k v A C + L(C), and the steady crystal concentration would be k times such a C.

The atom count needs a probability of leaving that is the same for every atom in the melt. This probability must not depend on the atom's age or on the number of other dopant atoms. The first condition comes from mixing, and the second from constant k and e. The result is a mean value, because F and P enter as a mean arrival rate and a probability.

The atom count also separates the level from the approach. Suppose an initially undoped zone has some other capture function P(u), still the same for every absorbed atom, with limit p at large u. The steps from (15) to (16) then give Cₛ(t) = F P(t)/(v A). The steady level is p F/(v A) for any such function. The approach is a single exponential if the probabilities per unit time of capture and of evaporation are both independent of age.

Consequences for growth

Equation (1) can be written Cₛ∞ = p F/(v A): the absorbed flow, multiplied by the captured fraction, is spread over the crystal volume formed per unit time. If e = 0, then p = 1 and Cₛ∞ = F/(v A). The steady level is then independent of k, because all absorbed dopant must leave through the crystal. The segregation coefficient still sets the pace, since w = k v A/V in this case.

Differentiation of (1) at fixed F gives the relative sensitivities

∂ ln Cₛ∞/∂ ln v = −p, (18)
∂ ln Cₛ∞/∂ ln k = 1 − p. (19)

At fixed F and k, with A, S and e also unchanged, a small relative rise in growth speed lowers the steady level by the relative amount p times that rise. A small relative error in k changes the predicted level by the evaporated fraction times that error.

At constant v the crystal length grown since the start is z = v t. The transient therefore has the decay length

ℓ = v/w = v V/(k v A + e S). (20)

If the zone starts undoped, (8) becomes

Cₛ(z) = Cₛ∞ [1 − exp(−z/ℓ)]. (21)

The relative shortfall falls to a chosen value δ at the length z_δ = ℓ ln(1/δ). If the zone instead starts with C₀ = Cₛ∞/k, the right side of (9) is zero and there is no transient. This requires an initial charge of V Cₛ∞/k = F/w dopant atoms.

Diborane doping of a model 150 mm crystal

Take a silicon crystal of diameter 150 mm, growing at 0.05 mm/s, with a target boron concentration of 10¹⁴ cm⁻³. The model uses an assumed segregation coefficient k = 0.8, an assumed evaporation coefficient e = 10⁻⁵ cm/s, an assumed free melt surface S = 200 cm² and an assumed zone volume V = 200 cm³. The numbers below belong to this model.

The cross-section is A = π D²/4 = 177 cm², with D the diameter. The crystal volume formed per unit time is v A = 0.884 cm³/s, and the evaporation term is e S/k = 0.00250 cm³/s. Equation (1), solved for the absorbed flow, gives

F = Cₛ∞ (v A + e S/k) = 8.86 × 10¹³ boron atoms per second.

The captured fraction is p = 0.9972, so evaporation removes 0.282 percent of the absorbed boron.

Each diborane molecule, B₂H₆, carries two boron atoms. Let η be the fraction of delivered molecules whose two boron atoms both enter the melt, while the other molecules contribute none. If Φ molecules are delivered per unit time, then F = 2 η Φ. With an assumed uptake η = 0.5, the required delivery is Φ = F/(2 η) = 8.86 × 10¹³ molecules per second.

Let the supply be diborane in argon with a diborane mole fraction of 10⁻⁵. Treated as an ideal gas at 273.15 K and 1 atm, the mixture contains n₀ = 2.69 × 10¹⁹ molecules and atoms per cm³, counting diborane molecules and argon atoms. The mixture flow, measured at these conditions, is Φ divided by the product of mole fraction and n₀, or 0.330 cm³/s.

The approach rate is w = 0.00354 s⁻¹, which corresponds to a decay time 1/w = 282 s and a decay length ℓ = 14.1 mm. From an undoped start, the relative shortfall reaches 0.01 after a crystal length of 65.0 mm. The initial charge that removes the transient is F/w = 2.50 × 10¹⁶ boron atoms.

To isolate the effect of evaporation, keep F and all other parameters fixed and assign other assumed values of e to model dopants:

e = 10⁻⁵ cm/s: p = 0.997, Cₛ∞ = 10¹⁴ cm⁻³, ℓ = 14.1 mm.
e = 10⁻³ cm/s: p = 0.779, Cₛ∞ = 7.82 × 10¹³ cm⁻³, ℓ = 11.0 mm.
e = 10⁻² cm/s: p = 0.261, Cₛ∞ = 2.62 × 10¹³ cm⁻³, ℓ = 3.69 mm.

A larger evaporation coefficient lowers the steady level and shortens the transient, because e S adds to the denominators of both k F/(k v A + e S) and (20).

Problems with solutions

Problem 1. The model boron crystal has reached its steady level. The growth speed is then raised abruptly to 0.06 mm/s, with F, A, S, V, k and e unchanged. Find the concentration just after the change, the new steady level and the new decay length.

Solution. Equation (3) has finite terms on its right side, so C cannot jump. Since Cₛ = k C with unchanged k, the crystal concentration just after the change is still 10¹⁴ cm⁻³. Equation (1) with the new speed gives a steady level of 8.34 × 10¹³ cm⁻³. Equation (20) gives a decay length of 14.1 mm. The abrupt change in speed thus produces a gradual change in concentration along the crystal.

Problem 2. The boron crystal is again at its original speed and steady level. The gas supply fails for 20 s, during which F = 0, and is then restored in full. Find the largest relative drop in concentration and describe the recovery.

Solution. With F = 0, equation (4) gives C proportional to exp(−w t). At the end of the failure the relative drop is 1 − exp(−w t_p), where t_p is its duration. This equals 6.84 percent, reached after a crystal length v t_p = 1 mm has grown. Once F is restored, (9) applies with the reduced concentration as its starting value. The drop then decays over the length ℓ = 14.1 mm.

Problem 3. A zone starts undoped. How many dopant atoms does the finished crystal lack, compared with a crystal that has the steady level from the start? Take the crystal to be much longer than ℓ.

Solution. By (21) the local deficit is Cₛ∞ exp(−z/ℓ). Extending the integral to infinite length gives the total

A ∫₀^∞ Cₛ∞ exp(−z/ℓ) dz = A Cₛ∞ ℓ = A [p F/(v A)] (v/w) = p F/w.

The steady zone contains F/w atoms. The deficit in the crystal is therefore the captured fraction of the steady zone content. For the model boron crystal it is 2.49 × 10¹⁶ atoms.

Problem 4. Another model run uses the same v, A, S, V and k, with an undoped start and unknown e and F. A fit of (21) to made-up readings gives Cₛ∞ = 5 × 10¹³ cm⁻³ and ℓ = 12 mm. Find e and F.

Solution. Equation (20) gives k v A + e S = v V/ℓ. Hence

e = (v V/ℓ − k v A)/S = 6.32 × 10⁻⁴ cm/s.

The steady level is k F/(k v A + e S), so

F = Cₛ∞ v V/(k ℓ) = 5.21 × 10¹³ atoms per second.

The decay length fixes the total loss coefficient, and the steady level then fixes the absorbed flow.